# Supply rejection of a PMOS linear regulator: the grounded-gate mistake

**The attempt in Section 2 is wrong.** It holds the gate of the pass transistor fixed to ground and calls this the best case for supply rejection. In the model below, that choice lets through 53 times the disturbance that the attempt predicts. The low-frequency supply gain vanishes when the gate follows the supply and moves a little further than it does.

## 1. Circuit, conventions and model

The regulator takes the 3.3 V rail of an industrial controller down to 1.8 V. The PMOS pass transistor has its source and body on the input and its drain on the output. The load and the feedback divider together form a conductance $G_L$ to ground, which draws $I_L$ = 100 mA. The requirement is that a slow input change of 100 mV moves the output by no more than 0.1 mV.

All node voltages are measured from ground. Capital letters denote total values, a subscript 0 on a voltage marks the operating point, and lower-case $v$ and $i$ denote deviations from it. The drain current $I_D$ counts as positive from source to drain, and $V_T$ is the magnitude of the threshold voltage. The results rest on four premises.

**Transistor.** The device is in saturation, $V_{SD} > V_{SG}-V_T > 0$, and obeys the square law

$$I_D=\frac{K}{2}\,(V_{SG}-V_T)^2\,(1+\lambda V_{SD}), \tag{1}$$

with $V_{SG}=V_{in}-V_g$ and $V_{SD}=V_{in}-V_{out}$.

**Gate drive.** The error amplifier is a linear voltage source with a constant reference, and it sets

$$v_g=k\,v_{in}+A\,b\,v_{out}. \tag{2}$$

Here $A$ is the amplifier gain and $b$ is the divider ratio. The feedforward coefficient $k$ is the part of the supply change that reaches the gate without passing through the output. For $A>0$ a rising output raises the gate and lowers the current, so the feedback is negative.

**Low frequency.** Capacitive currents are left out, and $k$ and $A$ are real constants.

**Small signals.** Gains are taken to first order in the deviations. The supply gain is $H=v_{out}/v_{in}$, and the rejection in decibels is $-20\log_{10}|H|$, so a larger figure is better.

With the overdrive $V_{ov}=V_{SG,0}-V_T$, differentiating (1) at the operating point $I_D=I_L$ gives

$$g_m=\frac{\partial I_D}{\partial V_{SG}}=\frac{2I_L}{V_{ov}},\qquad g_{ds}=\frac{\partial I_D}{\partial V_{SD}}=\frac{\lambda I_L}{1+\lambda V_{SD,0}}. \tag{3}$$

Four parameters are assumed, so the numerical results belong to this model regulator.

| Quantity | Value | Origin |
|---|---|---|
| $V_{ov}$ | 0.25 V | assumed |
| $\lambda$ | 0.2 V⁻¹ | assumed |
| $A$ | 200 | assumed |
| $b$ | 0.5 | assumed |
| $K$ | 2.46 A/V² | from (1) |
| $g_m$ | 800 mA/V | from (3) |
| $g_{ds}$ | 15.4 mA/V | from (3) |
| $G_L$ | 55.6 mA/V | $I_L/V_{out,0}$ |

In these terms the requirement is $|H|\le H_{max}$ with $H_{max}$ = 0.001, a rejection of at least 60 dB.

## 2. The wrong attempt

> **Wrong derivation. Do not use its result.**
>
> **W1.** Keep the supply off the gate by referring the gate drive to ground. Then $k=0$ and $v_g=Ab\,v_{out}$. With the loop open, the gate is fixed.
>
> **W2.** The gate carries no supply disturbance, so the transconductance responds to the feedback signal alone, and the supply enters through the channel conductance:
>
> $$i_d=-g_m v_g+g_{ds}(v_{in}-v_{out}).$$
>
> **W3.** This current flows into the load:
>
> $$-g_m Ab\,v_{out}+g_{ds}(v_{in}-v_{out})=G_L v_{out}.$$
>
> **W4.** Solving for the output gives
>
> $$H_W=\frac{g_{ds}}{g_{ds}+G_L+g_m Ab}.$$
>
> **W5.** The path through $g_m$ is closed, and what remains is the leakage of the transistor itself. A gate held to ground is therefore the best rejection case.
>
> **Wrong answer.** The rejection is 74.3 dB. The input change of 100 mV moves the output by 0.0192 mV, and the design meets the requirement.

## 3. The symptom

The attempt disagrees with the transistor law that it claims to linearise. Let the input change by a finite amount $\Delta$ and the output by $\delta$. Inserting (2) in (1) and equating the drain current to the load current gives

$$\frac K2\big[V_{ov}+(1-k)\Delta-Ab\,\delta\big]^2\big[1+\lambda(V_{SD,0}+\Delta-\delta)\big]=G_L\,(V_{out,0}+\delta). \tag{4}$$

The first bracket is the new overdrive, so the root to take is the one that makes it positive. Every solution of (4) quoted on this page lies in saturation.

**With the loop closed, the output moves too far.** For $k=0$ and $\Delta$ = 100 mV, the numerical root of (4) is $\delta$ = 1.02 mV. The attempt predicts 0.0192 mV.

**With the loop open, the circuit amplifies the supply.** Set $A=0$ and $k=0$, so that the gate is fixed. Line W4 becomes $g_{ds}/(g_{ds}+G_L)$, the ratio of a resistive divider, which is less than 1 for any positive load conductance. For an input step of 1 mV it predicts 0.217 mV at the output. The root of (4) is 11.5 mV, which is larger than the step itself. A divider cannot produce this, so the supply must be driving the transconductance.

## 4. The faulty line

**The fault is in W2.** To see it without numbers, raise the source, gate and drain by the same voltage $u$. Both $V_{SG}$ and $V_{SD}$ stay the same, so by (1) the current cannot change. Line W2 gives

$$i_d=-g_m u+g_{ds}(u-u)=-g_m u\neq 0.$$

The transconductance responds to the voltage between source and gate, and the source sits on the supply. Its control signal is $v_{sg}=v_{in}-v_g$. Line W2 uses $-v_g$ and so loses the term $g_m v_{in}$. Holding the gate to ground places the whole supply disturbance between source and gate, which makes the transistor a common-gate amplifier with the supply as its input.

Line W1 is an admissible choice of $k$, and W3 and W4 follow correctly from W2. Line W5 falls with W2, because the path through $g_m$ is open. It also declares an optimum without comparing different values of $k$, and so misses that the two paths can cancel.

## 5. The mended derivation

Keep $k$ free. The first-order expansion of (1) is

$$i_d=g_m(v_{in}-v_g)+g_{ds}(v_{in}-v_{out}), \tag{5}$$

which vanishes under a common shift of the three terminals. Set $i_d=G_L v_{out}$ and insert (2):

$$g_m\big[(1-k)v_{in}-Ab\,v_{out}\big]+g_{ds}(v_{in}-v_{out})=G_L v_{out}.$$

Collecting the input terms on one side and the output terms on the other gives

$$\big[g_m(1-k)+g_{ds}\big]v_{in}=\big[g_{ds}+G_L+g_m Ab\big]v_{out}.$$

The low-frequency supply gain is therefore

$$\boxed{H(k)=\frac{g_m(1-k)+g_{ds}}{g_{ds}+G_L+g_m Ab}} \tag{6}$$

Call the denominator $D$. It is positive and independent of $k$, so the gain vanishes where the numerator does, at

$$\boxed{k_0=1+\frac{g_{ds}}{g_m}} \tag{7}$$

For given $g_m$ and $g_{ds}$, this feedforward null does not depend on $A$ or $b$. Equations (6) and (7) combine to

$$H(k)=H(0)\left(1-\frac{k}{k_0}\right),\qquad H(0)=\frac{g_m+g_{ds}}{D}. \tag{8}$$

Every $k$ with $0<k<2k_0$ thus gives a smaller $|H|$ than $k=0$. On the way from the grounded gate to the null, the grounded gate is the **worst** case.

### Three gate drives

**Gate referred to ground, $k=0$.** The currents $g_m v_{in}$ and $g_{ds}v_{in}$ add. With the loop open, (6) gives $(g_m+g_{ds})/(g_{ds}+G_L)$ = 11.5, which accounts for the amplification found in Section 3.

**Gate referred to the supply, $k=1$.** The supply no longer changes $V_{SG}$ directly, and $H(1)=g_{ds}/D$. This is the formula of W4. The attempt computed the gain of a gate that tracks the supply and assigned it to a gate held to ground.

**Gate at the null, $k=k_0$.** A rise in the supply increases $V_{SD}$ and adds the current $g_{ds}v_{in}$. The gate rises further than the source, so that $v_{sg}=-(g_{ds}/g_m)\,v_{in}$, and the transconductance removes the same current. The load current and the output stay unchanged to first order.

### What the feedback has to do

Solving $i_d=G_Lv_{out}$ with (5) for the gate voltage gives

$$v_g=k_0\,v_{in}-\frac{g_{ds}+G_L}{g_m}\,v_{out}.$$

To keep the output still, the gate has to move by $k_0v_{in}$. Feedforward supplies $k\,v_{in}$ of this motion, and the amplifier needs an output error to generate the rest. Equating this expression to (2) puts (6) in the form

$$H(k)=\frac{k_0-k}{Ab+(g_{ds}+G_L)/g_m}. \tag{9}$$

In the model $k_0$ = 1.0192. With $k=0$ the closed loop moves the gate by $Ab\,H(0)$ = 1.0183 times the supply change, and all of that motion is amplified output error.

## 6. Size of the error in the 3.3 V to 1.8 V regulator

The true gain at $k=0$ and the claimed gain have the same denominator. With (3), their ratio is

$$\frac{H(0)}{H_W}=1+\frac{g_m}{g_{ds}}=1+\frac{2(1+\lambda V_{SD,0})}{\lambda V_{ov}}. \tag{10}$$

The attempt underestimates the output disturbance by a factor of 53 and overstates the rejection by 34.5 dB. The amplifier gain does not appear in (10), so more loop gain leaves this factor unchanged.

The table gives the response to the input change of 100 mV, against the limit of 0.1 mV.

| Case | Rejection (dB) | First-order output change (mV) | Root of (4) (mV) | Requirement |
|---|---|---|---|---|
| Wrong claim for $k=0$ | 74.3 | 0.0192 | 1.02 | falsely passed |
| $k=0$ | 39.8 | 1.02 | 1.02 | failed |
| $k=1$ | 74.3 | 0.0192 | 0.0190 | met |
| $k=k_0$ | null | 0 | −2.19 × 10⁻⁴ | met |

The grounded-gate design that the attempt accepts exceeds the limit by a factor of 10.2. The remainder at $k_0$ is of second order in $\Delta$: halving the step divides it by 3.97, close to 4.

### Meeting the requirement

If $k$ stays at 0, the condition $H(0)\le H_{max}$ requires

$$A\ge\frac{(g_m+g_{ds})/H_{max}-g_{ds}-G_L}{g_m b}.$$

The smallest sufficient gain is 2040, or 10.2 times the assumed one.

If $A$ stays at 200, writing (6) as $H=g_m(k_0-k)/D$ turns the requirement into

$$|k-k_0|\le\frac{H_{max}D}{g_m}.$$

Any $k$ from 0.919 to 1.119 satisfies it. This window contains $k=1$ and excludes $k=0$.

### The null moves with the load

At fixed $K$, $V_{in,0}$ and $V_{out,0}$, equation (1) makes $V_{ov}$ proportional to $\sqrt{I_L}$. By (3), $g_m$ is then proportional to $\sqrt{I_L}$ and $g_{ds}$ to $I_L$, so $k_0-1$ is proportional to $\sqrt{I_L}$. A constant $k$ therefore gives a null at no more than one load current.

Take a quarter of the load current and mark the new values with primes. Then $g_m'=g_m/2$, $g_{ds}'=g_{ds}/4$ and $G_L'=G_L/4$, and the null moves to 1.0096. If $k$ is left at the full-load value $k_0$, the numerator of (6) becomes

$$g_m'(1-k_0)+g_{ds}'=-\frac{g_{ds}}{2}+\frac{g_{ds}}{4}=-g_{ds}'.$$

The feedforward now overcompensates, and the gain has the same magnitude as for $k=1$ at this load, with the opposite sign. The rejection at 25 mA is 80.3 dB and meets the requirement, while the grounded gate gives 39.9 dB and fails it.